# Why carbonated rinse water lowers the steady charging of insulating wafers

## A strip of water

Let a strip of water of length $L$, width $w$ and thickness $h$ lie on an insulator. One end is grounded, and charge is delivered to the other at a fixed rate $I$. The water has uniform conductivity $\sigma$ and obeys Ohm's law. Its conductance is $G=\sigma hw/L$, so a potential $V$ at the charged end drives a current $GV$ to ground.

If the charged end has capacitance $C_0$ to its surroundings, it stores charge $C_0V$, and charge conservation reads

$$C_0\frac{dV}{dt}=I-GV,\qquad V(t)=\frac{I}{G}\left(1-e^{-Gt/C_0}\right),\quad V(0)=0 .$$

At first little leaks away and $V\approx It/C_0$, whatever the conductivity. The potential then rises until the leak equals the supply:

$$V_\infty=\frac IG=\frac{IL}{\sigma hw}.$$

A better conductor needs a smaller potential to return the same current. The charging has not stopped; the return path has become easier. A rinsed wafer differs in three respects: its charge arrives over a whole disc, the flowing water itself produces the current, and carbonation sets $\sigma$.

## The contribution of geometry

Take a disc of radius $R$ under a film of uniform thickness $h$, thin compared with $R$. The wafer is insulating, and the rim of the film is held at $V=0$ by a grounded contact. Charge is left on the wafer and film at a total signed rate $I$, spread evenly, so each unit of area receives $I/(\pi R^2)$ per unit time.

In the steady state this charge must leave by conduction. The conduction current inside radius $r$ has nowhere to go but through the circle at $r$, since none crosses the wafer or the free surface:

$$2\pi r\,\sigma h\left(-\frac{dV}{dr}\right)=I\frac{r^2}{R^2}.$$

Dividing by $2\pi r\sigma h$ gives $dV/dr=-Ir/(2\pi\sigma hR^2)$. Integration inward from the grounded rim yields

$$V(r)=\frac{I}{4\pi\sigma h}\left(1-\frac{r^2}{R^2}\right),\qquad V_0\equiv V(0)=\frac{I}{4\pi\sigma h}.$$

At fixed $I$ and $h$, the centre potential is inversely proportional to conductivity. The radius drops out because a larger disc has a longer path but also a wider one.

The disc fixes the factor $4\pi$, not the power of $\sigma$. The local form of the balance is $\sigma h\nabla^2V=-I/(\pi R^2)$. For another shape or another fixed distribution of the charging current, the right side changes but still does not contain $\sigma$. With a grounded edge, $\sigma V$ is then fixed by the geometry and the current alone.

## The contribution of the flow

The law would be of little use if the charging current itself rose with $\sigma$. One source of current that can be followed in full is the streaming current of a spinning film.

Algebra here is in atomic units, with $\varepsilon$ the relative permittivity of water; in SI, $\varepsilon/4\pi$ becomes the absolute permittivity. Silica in water carries negative wall charge, balanced by a diffuse layer of positive ions. Let $\psi(z)$ be the potential at height $z$ due to this layer, with $\psi(0)=\zeta<0$ and $\psi\to0$ far from the wall.

Let the water have density $\rho_m$ and viscosity $\mu$, and let the wafer spin at angular speed $\omega$. Neglecting inertia along the flow and the Coriolis force, centrifugal force balances viscous force:

$$\mu\frac{d^2u}{dz^2}=-\rho_m\omega^2r .$$

The radial velocity $u$ vanishes at the wafer, and $du/dz=0$ at the free surface. Two integrations give

$$u=\gamma\left(z-\frac{z^2}{2h}\right),\qquad \gamma=\frac{\rho_m\omega^2rh}{\mu},$$

where $\gamma$ is the shear rate at the wall. If the diffuse layer is thin compared with $h$, then $u\approx\gamma z$ inside it. Poisson's equation gives its charge density as $\rho=-(\varepsilon/4\pi)\psi''$. The outward current per unit width is therefore

$$K=\int\rho u\,dz=-\frac{\varepsilon\gamma}{4\pi}\int_0^\infty z\psi''dz
=\frac{\varepsilon\gamma}{4\pi}\int_0^\infty\psi'dz
=-\frac{\varepsilon\zeta\gamma}{4\pi}.$$

The integration by parts has no boundary term, because $z\psi'$ vanishes at both ends. Since $\zeta<0$, $K$ is positive: the water carries positive charge outward and leaves negative charge behind. The rate is

$$I=-2\pi RK(R)=\frac{\varepsilon\zeta\rho_m\omega^2R^2h}{2\mu}.$$

For uniform $h$, $K$ is proportional to $r$. The charge carried through a circle then grows as $r^2$, in proportion to the enclosed area, so the charge is indeed left evenly. At fixed $\zeta$ the current contains no conductivity.

Inserting $I$ into the disc result gives

$$V_0=\frac{\varepsilon\zeta\rho_m\omega^2R^2}{8\pi\mu\sigma}.$$

The thickness has cancelled: a thicker film conducts better, but it also carries more charge outward. This matters because a steady film fed at its centre is not uniform. Its volume flow, proportional to $r^2h^3$, must be the same at each radius outside the feed, so $h\propto r^{-2/3}$.

Within this viscous model the potential is nevertheless unchanged. If the feed itself carries no current, no net current crosses a circle in the steady state, so $K-\sigma h\,dV/dr=0$. Both $K$ and $\sigma h$ are proportional to the local thickness, which cancels before the integration over $r$. Thus $V_0\propto1/h$ holds at fixed $I$, whereas at fixed spin speed and $\zeta$ the streaming potential does not depend on $h$.

## The contribution of carbon dioxide

Dissolved CO2 forms hydrogen and bicarbonate ions. Let $c$ be the concentration of free, unreacted CO2, taken as uniform throughout the film. In open air carbonated water loses some CO2 on its way to the rim, and pure water takes some up; both are neglected here. With concentrations in mol/L and ideal-solution equilibria,

$$[\mathrm{HCO_3^-}]=\frac{K_1c}{[\mathrm{H^+}]},\qquad
[\mathrm{OH^-}]=\frac{K_w}{[\mathrm{H^+}]} .$$

Neglecting carbonate, electrical neutrality requires $[\mathrm{H^+}]=[\mathrm{HCO_3^-}]+[\mathrm{OH^-}]$. Multiplication by $[\mathrm{H^+}]$ gives

$$[\mathrm{H^+}]^2=K_w+K_1c .$$

The conductivity is the sum of each concentration times its molar conductivity $\lambda$. Once $K_1c\gg K_w$, hydrogen and bicarbonate have nearly equal concentrations, and

$$\sigma\approx(\lambda_{\mathrm H}+\lambda_{\mathrm{HCO_3}})\sqrt{K_1c}.$$

In this regime four times the free CO2 doubles the conductivity and, at fixed $I$, halves the steady potential.

Rough values at 25 °C are $K_1=4.5\times10^{-7}$ mol/L, $K_w=10^{-14}$ mol²/L², and molar conductivities of 350, 45 and 200 S cm²/mol for H⁺, HCO₃⁻ and OH⁻. In pure water both ions have concentration $10^{-7}$ mol/L. Dividing by 1000 to pass from litres to cubic centimetres,

$$\sigma_{\rm pure}=\frac{(350+200)\times10^{-7}}{1000}\ \mathrm{S/cm}=0.055\ \mathrm{\mu S/cm}.$$

For $c=1$ mmol/L, $[\mathrm{H^+}]=\sqrt{4.5\times10^{-10}}=2.12\times10^{-5}$ mol/L, or pH 4.7. Then

$$\sigma_{\rm carb}=\frac{(350+45)\times2.12\times10^{-5}}{1000}\ \mathrm{S/cm}=8.4\ \mathrm{\mu S/cm}.$$

The conductivity has risen by a factor of 152.

## The contributions in one example

Consider a 300 mm fused-silica wafer spinning at 500 rpm under a 50 µm film. Take $\zeta=-50$ mV, relative permittivity 78, viscosity 0.9 mPa s and density 1000 kg/m³, all rough values. The shear rate at the rim is $2.3\times10^4$ s⁻¹, and the formula for $I$ gives $-744$ nA. Spin speed, thickness and $\zeta$ are held fixed while the water is changed.

The sheet conductance $\sigma h$ is 0.275 nS for pure water and 41.9 nS for carbonated water. Hence

$$V_{0,\rm pure}=\frac{-744\ \mathrm{nA}}{4\pi(0.275\ \mathrm{nS})}\approx-215\ \mathrm V,
\qquad
V_{0,\rm carb}=\frac{-744\ \mathrm{nA}}{4\pi(41.9\ \mathrm{nS})}\approx-1.4\ \mathrm V.$$

The first value is $-7.9$ hartree per elementary charge. The same 744 nA returns through the film in both cases; what has changed is the potential needed to drive it.

## How long the steady state takes

Suppose the wafer, of thickness $d=0.775$ mm and relative permittivity $\varepsilon_s=3.8$, rests on pins a distance $g=3$ mm above a grounded plate. Silica and air are capacitors in series, with capacitance per area

$$C=\frac{1}{4\pi(d/\varepsilon_s+g)},$$

or 0.28 pF/cm² in practical units. Each area stores charge $CV$, so for a film of uniform thickness

$$C\frac{\partial V}{\partial t}=\sigma h\nabla^2V+\frac{I}{\pi R^2}.$$

Subtracting the steady solution removes the source. The remainder decays in modes that vanish at the rim, the slowest being $J_0(\alpha r/R)e^{-t/\tau}$, where $\alpha\approx2.405$ is the first zero of the Bessel function $J_0$. Since $\nabla^2J_0(\alpha r/R)=-(\alpha/R)^2J_0(\alpha r/R)$,

$$\tau=\frac{CR^2}{\alpha^2\sigma h}.$$

This gives 39 ms for pure water and 0.26 ms for carbonated water, both short compared with a rinse lasting seconds. For $t\ll\tau$, leakage from the rim has not reached the centre, where $V\approx It/(\pi R^2C)$ in either water. Carbonation does not reduce this initial rate of rise; it makes the rise end sooner and at a lower potential. This assumes that $I$ is switched on at once. The film flow itself needs about $4\rho_mh^2/(\pi^2\mu)\approx1$ ms to start, longer than $\tau$ in carbonated water, where the potential instead follows the growing current.

## Weighing what was left out

**Conduction along the wall.** Ions near the wall can add a sheet conductance $K_s$ in parallel with the film. The current balance then gives

$$V_0=\frac{I}{4\pi(\sigma h+K_s)} .$$

For a uniform film and a rough, generous allowance of 1 nS in both waters, the potentials become $-46$ V and $-1.4$ V. The reduction is then by a factor of 34, not 152. Pure water is affected far more because its own sheet conductance is smaller than the allowance. A film that thickens inward conducts better there, so the wall carries a smaller share of the current and the potential falls less. With this allowance it is the largest correction in this section for pure water on this wafer, but the allowance is assumed. The Poisson–Boltzmann diffuse layer alone gives only about 0.009 nS, or 3% of the pure-water film, so 1 nS requires additional conduction in a layer bound to the wall.

**Thickness of the diffuse layer.** The screening length is $\lambda_D=\sqrt{\varepsilon T/(8\pi n)}$, where $T$ is thermal energy and $n$ the number density of ion pairs. It is 959 nm in pure water and 66 nm in carbonated water. The term $-z^2/(2h)$ in the velocity lowers the streaming current. For a charge density proportional to $e^{-z/\lambda_D}$, the relative change is

$$-\frac{1}{2h}\frac{\int z^2e^{-z/\lambda_D}dz}{\int ze^{-z/\lambda_D}dz}
=-\frac{1}{2h}\frac{2\lambda_D^3}{\lambda_D^2}=-\frac{\lambda_D}{h}.$$

Numerical quadrature with the nonlinear Poisson–Boltzmann charge gives $-1.8\%$ and $-0.13\%$ for the two waters.

**The rim contact.** No net current crosses the rim circle inside the film, so the contact passes the current $I$ only if the streamed positive charge leaves with the water thrown off the rim; charge that is conducted back at the rim does not pass through the contact. If all of it leaves, the current passing from metal to water needs an electrode voltage, taken here as roughly 1 V. It adds to the magnitude of the film potential. It hardly matters beside 215 V, but it is about 70% of the carbonated value. More carbonation cannot remove this part through the $1/\sigma$ law.

**The wall potential.** Carbonation also makes the water more acidic and screens the wall charge more strongly. Both can change $\zeta$. In Poisson–Boltzmann theory the wall charge is proportional to $\sqrt n\,\sinh(|\zeta|/2T)$, so at fixed wall charge the higher ion density alone would lower $|\zeta|$ from 50 mV to about 4 mV. Since $I\propto\zeta$, $|V_0|$ would then fall by a further factor of about 12, in addition to the effect of conductivity. The comparison above deliberately leaves this out.

**Temperature and inertia.** Pure-water conductivity varies as the ionic mobility times $\sqrt{K_w}$. With a rough dissociation enthalpy of 56 kJ/mol and a mobility slope of 2% per kelvin, it rises by 5 to 6% per kelvin near 25 °C. The magnitude of $V_0$ falls more slowly, because the viscosity also drops, by about 2% per kelvin. The mean film speed, $\gamma h/3$, is 0.38 m/s at the rim. The ratio of its square to $(\omega R)^2$ estimates the neglected inertia along the flow at 0.2% of the centrifugal force. The Coriolis force makes the outflowing water lag behind the wafer's rotation. The outward speed is of order $\rho_m\omega^2Rh^2/\mu$, and balancing Coriolis against viscous force gives a lag speed of order $(\rho_m\omega h^2/\mu)^2\omega R$. The Coriolis force on this lag opposes the outflow, and is of order $(\rho_m\omega h^2/\mu)^2$, or about 2%, of the centrifugal force at the rim. In a film that thickens inward as $r^{-2/3}$, both ratios grow as $h^4\propto r^{-8/3}$. The Coriolis ratio reaches one at about a quarter of the radius, so the viscous formula fails near the centre. About 6% of the predicted potential arises inside that radius. Outside it, a linear balance of centrifugal, Coriolis and viscous forces lowers the potential by about a further 5%.

## A second wafer, where the law fails

Now replace the silica by grounded p-type silicon under 100 nm of oxide, of relative permittivity 3.9. The negative film draws holes to the underside of the oxide, so the capacitance is much larger. It is taken here as that of the oxide alone, which assumes strong accumulation and neglects the diffuse layer of the water in series. In n-type silicon a depletion layer could lower it. The same formula for $\tau$ gives about 4900 s in pure water and 32 s in carbonated water. A one-minute rinse in pure water would be far from the predicted steady state.

There is a stronger objection. Reaching $V_0$ would require a stored charge $C|V_0|$ at the centre, and this negative charge is the sum of the wall charge and the diffuse charge. If the wall charge is fixed, the positive diffuse charge must shrink by the amount stored. The streaming current shrinks with it.

Integrating the Poisson–Boltzmann charge numerically gives the diffuse charge available before charging:

- In pure water, 7.4 µC/cm² would be needed and 0.0042 µC/cm² is available.
- In carbonated water, 0.049 µC/cm² would be needed and 0.061 µC/cm² is available.

In pure water the fixed-current assumption fails long before $-215$ V is approached: at fixed wall charge, the available charge would be used up once about 0.12 V had been added across the oxide. Since $\zeta$ falls from $-50$ mV to zero meanwhile, the film would then stand at about $-0.17$ V, apart from band bending in the silicon. A wall that releases more protons as $|\zeta|$ falls would allow a somewhat larger magnitude. A potential of $-215$ V would in any case put about 22 MV/cm across the oxide, above its breakdown field of roughly 10 MV/cm. In carbonated water the two charges are comparable, so the predicted $-1.4$ V is not reliable either. On the silica wafer the stored charge is 1.4% of the diffuse charge in pure water, and the assumption is reasonable.

## Beside a real rinse

The wafer size, spin speed and rim flow of 1.1 L/min are meant to represent single-wafer spin rinsing, but the potentials are results of this model, not measurements. A real tool may break the assumption of a well-grounded rim. If the contact has resistance $R_c$ and all the streamed charge leaves with the spray, the whole film shifts by $IR_c$: about 0.7 V for 1 MΩ, and formally about 740 V for 1 GΩ. These are upper limits. Charge conducted back at the rim does not pass through the contact, and a rim driven negative charges the departing water negatively by induction, which limits the shift. Carbonating the water does not lower that external resistance. If the rim is grounded only at a few pins, whatever current they pass also crowds together in the water near them, which raises the magnitude of the potential; carbonation does lower this part. A continuous jet from a grounded nozzle offers a second path to ground, and if it is short it can greatly lower the potential near the centre. Jet impact and droplet break-up may also separate charge, at rates not calculated here. Carbonation can therefore be expected to lower the steady potential in proportion to $1/\sigma$ when the wafer is insulating, the charging current is unchanged, nearly all the return current flows through the bulk of the film, and the voltage lost at the rim contact is negligible.
